# Film thickness across a substrate facing a small cosine-law source: a program that tests the result

```python
# RESULT UNDER TEST
# A small flat cosine-law source at height h below a parallel substrate gives
#   thickness(x) / thickness(0) = 1 / (1 + s^2)^2,   s = x/h,
# so at s = 1/5 the film is 7.5 percent thinner than at the centre.
# Symbols: x lateral offset, h source height, s = x/h, N atoms emitted per
# second, n_film atoms per volume of film, alpha tilt of the source normal.
# Assumed: straight collisionless flight, uniform sticking and film density.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, dblquad
from scipy.optimize import brentq


def profile(s, lobe=1):
    """Derived thickness ratio for an emission lobe cos^lobe."""
    return (1 + s**2) ** (-(lobe + 3) / 2)


def landing_density(s, alpha=0.0):
    """Landing probability per area (units of h^2) from Maxwell velocities.

    Velocities are in units of sqrt(kT/m). An atom lands at s = vx/vz;
    the Jacobian of (vx, vy) -> landing point is vz^2. The crossing rate of
    the source surface is weighted by the velocity along its normal.
    """
    def integrand(vz):
        vx = s * vz
        normal_speed = vz * np.cos(alpha) + vx * np.sin(alpha)
        return vz**2 * normal_speed * np.exp(-(vx**2 + vz**2) / 2) / (2 * np.pi)
    return quad(integrand, 0, 15, epsabs=1e-13, epsrel=1e-11)[0]


def triangle_solid_angle(a, b, c):
    """Solid angle of a triangle seen from the origin."""
    a, b, c = (np.array(v) / np.linalg.norm(v) for v in (a, b, c))
    return 2 * np.arctan2(abs(np.dot(a, np.cross(b, c))),
                          1 + a @ b + b @ c + c @ a)


def patch_solid_angle(s, side=0.01):
    """Solid angle of a small square in the plane z = 1, centred at (s, 0)."""
    d = side / 2
    p = [(s - d, -d, 1), (s + d, -d, 1), (s + d, d, 1), (s - d, d, 1)]
    return (triangle_solid_angle(p[0], p[1], p[2])
            + triangle_solid_angle(p[0], p[2], p[3]))


# ---------- tests of the profile ----------
s0 = 0.2
centre = landing_density(0.0)
for s in (0.1, s0, 0.5, 1.0, 2.0):
    assert abs(landing_density(s) / centre - profile(s)) < 1e-8
drop_kinetic = 1 - landing_density(s0) / centre
assert round(100 * drop_kinetic, 1) == 7.5
assert abs(centre - 1 / np.pi) < 1e-9

# All emitted atoms must arrive somewhere on the infinite plane.
total = quad(lambda s: 2 * s * profile(s), 0, np.inf)[0]
assert abs(total - 1) < 1e-8

# Random effusing atoms: fraction landing inside a circle, five-sigma tolerance.
rng = np.random.default_rng(7)
samples = 1_000_000
vx, vy = rng.standard_normal((2, samples))
vz = np.sqrt(-2 * np.log(1 - rng.random(samples)))
landing_radius = np.hypot(vx, vy) / vz
for radius in (s0, 1.0):
    expected = quad(lambda s: 2 * s * profile(s), 0, radius)[0]
    sigma = np.sqrt(expected * (1 - expected) / samples)
    assert abs(np.mean(landing_radius < radius) - expected) < 5 * sigma

# A cos^2 lobe sampled by direction; its profile is normalised by 3/(2 pi).
cosines = (1 - rng.random(samples)) ** (1 / 3)
lobe_radius = np.sqrt(1 / cosines**2 - 1)
for radius in (s0, 1.0):
    expected = quad(lambda s: 3 * s * profile(s, 2), 0, radius)[0]
    sigma = np.sqrt(expected * (1 - expected) / samples)
    assert abs(np.mean(lobe_radius < radius) - expected) < 5 * sigma

# Isotropic point source: arrivals follow the solid angle of a patch alone.
isotropic_ratio = patch_solid_angle(s0) / patch_solid_angle(0.0)
assert abs(isotropic_ratio - profile(s0, 0)) < 1e-4  # finite patch size

# Small-offset expansion of the drop.
u = sp.symbols("u")
series = sp.series(1 - 1 / (1 + u) ** 2, u, 0, 4).removeO()
assert sp.expand(series - (2 * u - 3 * u**2 + 4 * u**3)) == 0

# Offset at which the drop reaches one percent.
tolerance_drop = 0.01
s_one = np.sqrt((1 - tolerance_drop) ** -0.5 - 1)
s_root = brentq(lambda s: 1 - landing_density(s) / centre - tolerance_drop,
                0.01, 0.5)
assert abs(s_one - s_root) < 1e-6

# ---------- cobalt example; material values are rough typical ones ----------
height, offset, melt_radius = 0.300, 0.060, 0.005      # m
assert abs(offset / height - s0) < 1e-12
T_source, T_substrate, run_time = 1800.0, 500.0, 600.0  # K, K, s
p_torr, density, molar_mass = 0.01, 8900.0, 58.93       # Torr, kg/m3, g/mol
mass = molar_mass * const.atomic_mass
kT = const.k * T_source
pressure = p_torr * const.torr
flux_source = pressure / np.sqrt(2 * np.pi * mass * kT)
speed_scale = np.sqrt(kT / mass)
mean_outward = quad(lambda v: v * np.exp(-v**2 / 2) / np.sqrt(2 * np.pi),
                    0, 15)[0] * speed_scale
assert abs(pressure / kT * mean_outward / flux_source - 1) < 1e-8

N = flux_source * np.pi * melt_radius**2
n_film = density / mass
flux_centre = N / (np.pi * height**2)
rate_centre = flux_centre / n_film
t_centre = rate_centre * run_time
t_offset = t_centre * profile(s0)
t_kinetic = N * landing_density(s0) / height**2 * run_time / n_film
assert abs(t_kinetic / t_offset - 1) < 1e-8


# ---------- sizes of neglected effects ----------
def disk_arrival(x):
    """Arrival flux over emitted flux for the full melt disk."""
    def kernel(phi, rho):
        d2 = x**2 + rho**2 - 2 * x * rho * np.cos(phi) + height**2
        return rho * height**2 / (np.pi * d2**2)
    return dblquad(kernel, 0, melt_radius, 0, 2 * np.pi,
                   epsabs=1e-13, epsrel=1e-10)[0]


drop_disk = 1 - disk_arrival(offset) / disk_arrival(0.0)
for x in (0.0, offset):
    q = x**2 + height**2
    root = np.sqrt((q + melt_radius**2) ** 2 - 4 * x**2 * melt_radius**2)
    exact_disk = 0.5 * (1 - (q - melt_radius**2) / root)
    assert abs(disk_arrival(x) / exact_disk - 1) < 1e-7
assert abs(drop_disk - drop_kinetic) < (melt_radius / height) ** 2

alpha = np.radians(1.0)
drop_tilt = {}
for sign in (1, -1):
    ratio = landing_density(s0, sign * alpha) / landing_density(0, sign * alpha)
    assert abs(ratio - profile(s0) * (1 + sign * s0 * np.tan(alpha))) < 1e-8
    drop_tilt[sign] = 1 - ratio

cross_section = 3e-19                                  # m2, rough
n_surface = pressure / (2 * kT)                        # outgoing half only
column = quad(lambda z: 1 - z / np.hypot(z, melt_radius), 0, height,
              points=[melt_radius, 10 * melt_radius])[0]
assert abs(column - (height + melt_radius - np.hypot(height, melt_radius))) < 1e-9
assert abs(column / melt_radius - 1) < 0.02
collided = cross_section * n_surface * column
# Central intensity of a normalised cos^n lobe is proportional to n + 1.
mixed_centre = (1 - collided) * 2 + collided * 3
mixed_offset = (1 - collided) * 2 * profile(s0) + collided * 3 * profile(s0, 2)
drop_collided = 1 - mixed_offset / mixed_centre

residual_torr, T_gas = 1e-9, 300.0
gas_loss = residual_torr * const.torr / (const.k * T_gas) * cross_section * height
E_sub, E_diff = 4.4 * const.eV, 0.5 * const.eV         # rough
p_film = pressure * np.exp(-E_sub / const.k * (1 / T_substrate - 1 / T_source))
loss_evap = p_film / np.sqrt(2 * np.pi * mass * const.k * T_substrate) / flux_centre
hop, attempt = 0.25e-9, 1e13                           # m, 1/s, rough
D = attempt * hop**2 / 4 * np.exp(-E_diff / (const.k * T_substrate))
diffusion_length = np.sqrt(4 * D * run_time)
assert gas_loss < 1e-3 and loss_evap < 1e-3 and diffusion_length < 0.01 * offset

# ---------- printed numbers ----------
print(f"offset / height s: {s0:.3f}")
print(f"emission angle at offset: {np.degrees(np.arctan(s0)):.2f} degree")
print(f"factor from each cosine: {1 / np.sqrt(1 + s0**2):.5f}")
print(f"factor from distance: {1 / (1 + s0**2):.5f}")
print(f"thickness ratio, formula: {profile(s0):.5f}")
print(f"thickness ratio, Maxwell velocities: {1 - drop_kinetic:.5f}")
print(f"thickness drop: {100 * drop_kinetic:.3f} percent")
print(f"drop, leading term 2 s^2: {100 * 2 * s0**2:.2f} percent")
print(f"drop, two terms: {100 * (2 * s0**2 - 3 * s0**4):.2f} percent")
print(f"drop, three terms: {100 * float(series.subs(u, s0**2)):.3f} percent")
print(f"drop, isotropic point source: {100 * (1 - profile(s0, 0)):.2f} percent")
print(f"sampled fraction inside s = 0.2: {np.mean(landing_radius < s0):.4f}")
print(f"formula fraction inside s = 0.2: {quad(lambda s: 2*s*profile(s), 0, s0)[0]:.4f}")
print(f"s for 1 percent drop: {s_one:.4f}")
print(f"radius for 1 percent drop: {1e3 * s_one * height:.1f} mm")
print(f"source height: {1e3 * height:.0f} mm")
print(f"lateral offset: {1e3 * offset:.0f} mm")
print(f"melt radius: {1e3 * melt_radius:.1f} mm")
print(f"source temperature: {T_source:.0f} K")
print(f"Co vapour pressure (rough): {p_torr:.3f} Torr = {pressure:.3f} Pa")
print(f"Co film density (rough): {density:.0f} kg/m3")
print(f"Co atomic mass: {mass:.4e} kg")
print(f"film atom density: {n_film:.3e} 1/m3")
print(f"deposition time: {run_time:.0f} s")
print(f"evaporation flux at melt: {flux_source:.3e} 1/(m2 s)")
print(f"atoms emitted per second N: {N:.3e} 1/s")
print(f"arrival flux at centre: {flux_centre:.3e} 1/(m2 s)")
print(f"deposition rate at centre: {1e9 * rate_centre:.4f} nm/s")
print(f"thickness at centre: {1e9 * t_centre:.2f} nm")
print(f"thickness at offset: {1e9 * t_offset:.2f} nm")
print(f"thickness difference: {1e9 * (t_centre - t_offset):.2f} nm")
print(f"drop with finite melt disk: {100 * drop_disk:.3f} percent")
print(f"drop, source tilted 1 degree towards point: {100 * drop_tilt[1]:.2f} percent")
print(f"drop, source tilted 1 degree away: {100 * drop_tilt[-1]:.2f} percent")
print(f"drop for cos^2 lobe: {100 * (1 - profile(s0, 2)):.2f} percent")
print(f"collision cross-section (rough): {1e18 * cross_section:.2f} nm2")
print(f"outgoing vapour density at melt: {n_surface:.2e} 1/m3")
print(f"estimated collided fraction in vapour: {100 * collided:.1f} percent")
print(f"drop if collided atoms form cos^2 lobe: {100 * drop_collided:.2f} percent")
print(f"residual gas pressure: {residual_torr:.0e} Torr at {T_gas:.0f} K")
print(f"fraction scattered by residual gas: {gas_loss:.1e}")
print(f"substrate temperature: {T_substrate:.0f} K")
print(f"sublimation energy (rough): {E_sub / const.eV:.1f} eV")
print(f"re-evaporated / arriving flux: {loss_evap:.0e}")
print(f"diffusion barrier (rough): {E_diff / const.eV:.1f} eV")
print(f"hop length, attempt rate (rough): {1e9 * hop:.2f} nm, {attempt:.0e} 1/s")
print(f"surface diffusion length in run: {1e3 * diffusion_length:.3f} mm")
print("every check passed")
```

Output:

```
offset / height s: 0.200
emission angle at offset: 11.31 degree
factor from each cosine: 0.98058
factor from distance: 0.96154
thickness ratio, formula: 0.92456
thickness ratio, Maxwell velocities: 0.92456
thickness drop: 7.544 percent
drop, leading term 2 s^2: 8.00 percent
drop, two terms: 7.52 percent
drop, three terms: 7.546 percent
drop, isotropic point source: 5.71 percent
sampled fraction inside s = 0.2: 0.0386
formula fraction inside s = 0.2: 0.0385
s for 1 percent drop: 0.0710
radius for 1 percent drop: 21.3 mm
source height: 300 mm
lateral offset: 60 mm
melt radius: 5.0 mm
source temperature: 1800 K
Co vapour pressure (rough): 0.010 Torr = 1.333 Pa
Co film density (rough): 8900 kg/m3
Co atomic mass: 9.7856e-26 kg
film atom density: 9.095e+28 1/m3
deposition time: 600 s
evaporation flux at melt: 1.079e+22 1/(m2 s)
atoms emitted per second N: 8.471e+17 1/s
arrival flux at centre: 2.996e+18 1/(m2 s)
deposition rate at centre: 0.0329 nm/s
thickness at centre: 19.76 nm
thickness at offset: 18.27 nm
thickness difference: 1.49 nm
drop with finite melt disk: 7.541 percent
drop, source tilted 1 degree towards point: 7.22 percent
drop, source tilted 1 degree away: 7.87 percent
drop for cos^2 lobe: 9.34 percent
collision cross-section (rough): 0.30 nm2
outgoing vapour density at melt: 2.68e+19 1/m3
estimated collided fraction in vapour: 4.0 percent
drop if collided atoms form cos^2 lobe: 7.65 percent
residual gas pressure: 1e-09 Torr at 300 K
fraction scattered by residual gas: 2.9e-06
substrate temperature: 500 K
sublimation energy (rough): 4.4 eV
re-evaporated / arriving flux: 6e-29
diffusion barrier (rough): 0.5 eV
hop length, attempt rate (rough): 0.25 nm, 1e+13 1/s
surface diffusion length in run: 0.058 mm
every check passed
```
